# Interpixel capacitance and the photon-transfer estimate of electrons per digital number

## 1. A noise measurement used as a ruler

An image sensor reports digital numbers (DN), while its user wants electrons. Photon transfer finds the conversion from shot noise. If a pixel collects on average $N$ electrons with Poisson statistics, and one DN stands for $g$ electrons, the mean signal is $N/g$ and its variance is $N/g^2$. Their ratio is $g$, so no calibrated light source is needed.

The argument assumes that the signal of a pixel depends on its own charge alone. In a hybrid sensor, where a photodiode array is bonded to a readout chip, neighbouring collection nodes lie close together and are coupled by stray capacitance. An electron stored on one node then also shifts the voltages of its neighbours. Under uniform light the mean signal does not reveal this, but the noise changes, and with it the inferred $g$.

## 2. The circuit and its conventions

Let the nodes form a large square lattice. Each has capacitance $C_0$ to ground and $C_c$ to each of its four nearest neighbours, with $x=C_c/C_0$. Let $V_i$ be the magnitude of the voltage change of node $i$ since reset, $n_i$ the number of electrons it has collected, and $e>0$ the elementary charge. The relation $Q=CV$ has the same form in Gaussian and SI units.

The charge on node $i$ is the sum of the charges on its capacitors:

$$C_0V_i+C_c\sum_{j\in nn(i)}(V_i-V_j)=e\,n_i. \tag{1}$$

The capacitances are taken as constant, so the response is linear. If every node holds $N$ electrons, all voltages are equal, the differences vanish and $V=eN/C_0$. The coupling drops out of the flat-field mean.

Let one DN correspond to a voltage step $v$ at the node. The signal is $S_i=V_i/v$, and the flat-field conversion is

$$g=\frac{N}{\langle S\rangle}=\frac{C_0v}{e}. \tag{2}$$

This is what "true electrons per DN" means below.

## 3. The response to one electron

Write the solution of (1) as $V_i=(e/C_0)\sum_j h_{i-j}n_j$. Dividing (1) by $C_0$ gives, for a unit charge at the origin,

$$h_{\mathbf r}+x\sum_{\mathbf d}(h_{\mathbf r}-h_{\mathbf r+\mathbf d})=\delta_{\mathbf r,0},$$

where $\mathbf d$ runs over the four neighbour steps. Define $H(\mathbf k)=\sum_{\mathbf r}h_{\mathbf r}e^{-i\mathbf k\cdot\mathbf r}$. A shift by $\mathbf d$ multiplies the transform by $e^{i\mathbf k\cdot\mathbf d}$, and the four factors add up to $s=2\cos k_x+2\cos k_y$. Hence

$$H=\frac{1}{1+xL},\qquad L=4-s. \tag{3}$$

At $\mathbf k=0$, $L=0$ and $\sum_{\mathbf r}h_{\mathbf r}=H(0)=1$: the coupling redistributes signal without changing its total.

The inverse transform is $h_{\mathbf r}=\langle H e^{i\mathbf k\cdot\mathbf r}\rangle$, where angle brackets around functions of $\mathbf k$ denote the average over $-\pi<k_x,k_y\le\pi$. The coupling fraction $\alpha$ is the share of the total signal that appears on one nearest neighbour:

$$\alpha=h_{(1,0)}=\langle H\cos k_x\rangle .$$

For small $x$, expand $H=1-xL+x^2L^2-\dots$. The averages needed are $\langle\cos k_x\rangle=0$, $\langle s\cos k_x\rangle=2\cdot\tfrac12=1$, and $\langle s^2\cos k_x\rangle=0$, because shifting both $k_x$ and $k_y$ by $\pi$ reverses the sign of the last integrand. Therefore

$$\langle L\cos k_x\rangle=-1,\qquad \langle L^2\cos k_x\rangle=\langle(16-8s+s^2)\cos k_x\rangle=-8,$$

$$\alpha=x-8x^2+O(x^3),\qquad x=\alpha+8\alpha^2+O(\alpha^3). \tag{4}$$

## 4. The single-pixel variance

Let the $n_j$ be independent Poisson numbers of mean and variance $N$. With $S_i=g^{-1}\sum_jh_{i-j}n_j$, independence gives

$$\mathrm{Var}\,S=\frac{N}{g^2}F,\qquad F=\sum_{\mathbf r}h_{\mathbf r}^2=\langle H^2\rangle. \tag{5}$$

The last equality is Parseval's theorem. Now expand $H^2=(1+xL)^{-2}=1-2xL+3x^2L^2-\dots$. Since $\langle s\rangle=0$ and $\langle s^2\rangle=4\cdot\tfrac12+4\cdot\tfrac12=4$, we have $\langle L\rangle=4$ and $\langle L^2\rangle=16+4=20$. Thus

$$F=1-8x+60x^2+O(x^3).$$

Inserting (4) gives $F=1-8\alpha-64\alpha^2+60\alpha^2+O(\alpha^3)$, or

$$F=1-8\alpha-4\alpha^2+O(\alpha^3). \tag{6}$$

The leading term has a simple origin. The four neighbours take $4\alpha$ of the response from the central pixel. Variance weights the response by its square, and $(1-4\alpha)^2\approx1-8\alpha$. The pixel also receives signal from its neighbours, which restores the mean at first order in $\alpha$. Their contribution to the variance, however, is only $4\alpha^2$.

This picture is often enough, but it does not fix the second order. A kernel with nearest neighbours alone gives

$$(1-4\alpha)^2+4\alpha^2=1-8\alpha+20\alpha^2. \tag{7}$$

The capacitor network also reaches more distant nodes. From the term $x^2L^2$, each diagonal neighbour receives $x^2\langle s^2\cos k_x\cos k_y\rangle=x^2\cdot8\cdot\tfrac14=2x^2$. Each node two steps away along an axis receives $x^2\langle s^2\cos2k_x\rangle=x^2$, since $4\cos^2k_x=2+2\cos2k_x$. The eight nodes together take $4\cdot2x^2+4x^2=12x^2$, so the central response is $1-4\alpha-12\alpha^2$. Squaring it adds $-24\alpha^2$ to (7), which turns $+20$ into $-4$.

Solving (1) numerically on a periodic lattice with $x=10^{-4}$ gives $(F-1+8\alpha)/\alpha^2=-4.006$, in agreement with (6) up to a small higher-order remainder.

## 5. A closed form and the strong-coupling limit

The average in (5) can be done for any $x$. Set $a=1+4x$ and $k_x=u+w$, $k_y=u-w$. Then $\cos k_x+\cos k_y=2\cos u\cos w$. Averaging $u$ and $w$ over full periods covers the zone uniformly (twice), so

$$F=\left\langle\frac{1}{(a-4x\cos u\cos w)^2}\right\rangle_{u,w}.$$

The standard average $\langle(a-b\cos w)^{-1}\rangle_w=(a^2-b^2)^{-1/2}$, valid for $a>|b|$, gives on differentiation with respect to $-a$

$$\langle(a-b\cos w)^{-2}\rangle_w=\frac{a}{(a^2-b^2)^{3/2}}.$$

With $b=4x\cos u$ and $k=4x/a$, and with $\cos u$ replaced by $\sin u$ through a shift of $u$,

$$F=\frac{2}{\pi a^2}\int_0^{\pi/2}\frac{du}{\Delta^3},\qquad \Delta=\sqrt{1-k^2\sin^2u}.$$

To reduce the integral, differentiate $\sin u\cos u/\Delta$ and collect terms over $\Delta^3$:

$$k^2\frac{d}{du}\frac{\sin u\cos u}{\Delta}=\frac{k^2-2k^2\sin^2u+k^4\sin^4u}{\Delta^3}=\Delta-\frac{1-k^2}{\Delta^3}.$$

The left side integrates to zero between $0$ and $\pi/2$. Hence $\int\Delta^{-3}du=E(k)/(1-k^2)$, where $E(k)=\int_0^{\pi/2}\Delta\,du$ is the complete elliptic integral of the second kind. Since $a^2(1-k^2)=a^2-16x^2=1+8x$,

$$F=\frac{2}{\pi}\,\frac{E(k)}{1+8x},\qquad k=\frac{4x}{1+4x}. \tag{8}$$

The same substitution applied to $\langle H\rangle$ gives the central response $h_0=2K(k)/(\pi a)$, with $K(k)=\int_0^{\pi/2}du/\Delta$. The balance at the origin, $ah_0-4x\alpha=1$, then yields $\alpha=(ah_0-1)/(4x)$.

For $x\gg1$, $k\to1$ and $E\to1$, so $F\to1/(4\pi x)$. The noise is then averaged over an effective number $4\pi x$ of pixels, provided the array is much larger than this patch. The linear rule $1-8\alpha$ belongs to the opposite regime, $x\ll1$. A small $\alpha$ alone does not guarantee it, because $\alpha$ also tends to zero for $x\gg1$, where the signal is spread over many pixels.

## 6. What photon transfer reports

Two frames under equal illumination are subtracted. Fixed differences between pixels cancel, and half the variance of the difference is the temporal variance of one frame. Read-noise variance is subtracted using dark frames. From (2) and (5),

$$g_{est}=\frac{\langle S\rangle}{\mathrm{Var}\,S}=\frac{N/g}{NF/g^2}=\frac gF. \tag{9}$$

Writing $1/F=1+(8\alpha+4\alpha^2)+(8\alpha)^2+O(\alpha^3)$,

$$g_{est}=g\,(1+8\alpha+68\alpha^2+\dots). \tag{10}$$

Photon transfer therefore overestimates electrons per DN. In this model $F$ does not depend on $N$: variance plotted against mean remains a straight line, with slope $F/g$ instead of $1/g$. Straightness is no evidence that coupling is absent.

The error passes to quantities converted with $g_{est}$. A quantum efficiency found from the mean signal and a known photon flux is multiplied by $1/F$, and so is read noise converted from DN to electrons.

The convention for $g$ matters when methods are compared. If a known charge packet falls on one pixel and only that pixel's signal is read, the response is $h_0$ and the apparent conversion is $g/h_0\approx g(1+4\alpha)$. Summing the signal over all affected pixels gives $g$.

At the border of the array, a node with $z$ neighbours has a diagonal element $z$ in place of 4 in the matrix multiplying $x$. The first-order expansion of the squared inverse gives $F\approx1-2zx\approx1-2z\alpha$. The loss is $6\alpha$ on an edge and $4\alpha$ at a corner, if $C_0$ is the same there. The numerical solution of an open array at $x=10^{-4}$ gives losses of 8.000, 6.001 and 4.001 times $\alpha$ for interior, edge and corner pixels.

## 7. Where the variance went

Neighbouring signals share the same electrons and are positively correlated. The covariance at separation $\mathbf r$, in units of the Poisson variance $N/g^2$, is $c_{\mathbf r}=\langle H^2e^{i\mathbf k\cdot\mathbf r}\rangle$. For a nearest neighbour, the averages of section 3 give

$$c_{(1,0)}=-2x(-1)+3x^2(-8)=2x-24x^2=2\alpha-8\alpha^2+O(\alpha^3). \tag{11}$$

Summing over all separations, including zero, picks out $\mathbf k=0$:

$$\sum_{\mathbf r}c_{\mathbf r}=H(0)^2=1. \tag{12}$$

At first order the four neighbours carry $4\cdot2\alpha=8\alpha$, which is the missing amount. Adding the measured covariances to the variance thus restores $g$. At second order the diagonal and two-step neighbours are needed as well: their covariances are $3x^2\cdot2=6x^2$ and $3x^2$ each, or $36x^2$ in all.

## 8. Why charge diffusion acts differently

Diffusion also spreads a point of light over several pixels, but it moves whole electrons. Suppose each electron created in one pixel lands in a given pixel with probability $p$, independently of the others. If $n$ electrons are created and $m$ land there, then

$$\mathrm{Var}\,m=\langle n\rangle p(1-p)+p^2\,\mathrm{Var}\,n=Np(1-p)+p^2N=pN.$$

The first term is the noise of the random choice. For two destinations with probabilities $p_1$ and $p_2$, the choice contributes $-p_1p_2N$ to the covariance and the fluctuation of $n$ contributes $+p_1p_2N$, so the sum is zero. Adding the contributions of all source pixels under uniform light gives variance $N\sum p=N$. Capacitive sharing has no random choice: a share $p$ of every electron's signal appears each time, and only $p^2N$ remains.

A simulation with 5000 electrons per pixel and the neighbour probability set to the $\alpha$ of the next section gave a variance-to-mean ratio of 0.998 for diffusion, consistent with 1 within a sampling error of about 0.002. Blur alone therefore cannot tell how large the photon-transfer error is.

## 9. A silicon p-i-n array

Take a silicon p-i-n diode array on a CMOS readout whose nodes float during the exposure, as (1) assumes (a source-follower readout), with $C_0=40$ fF, $C_c=0.6$ fF, $v=8$ µV and $N=5000$. Then $x=0.6/40=0.015$. One electron per pixel gives $e/C_0=4.005$ µV, so $g=8/4.005=1.997$ electrons/DN.

The closed forms give $\alpha=0.01337$ and $F=0.8921$. The first-order value is $1-0.1070=0.8930$, the second-order value 0.8923, and the nearest-neighbour kernel (7) gives 0.8966. The Poisson variance $5000/1.9973^2=1253$ DN² falls to $1253\times0.8921=1118$ DN². With a mean of $5000/1.9973=2503$ DN,

$$g_{est}=\frac{2503}{1118}=2.239\ \text{electrons/DN},$$

which is 12.1 % above the true value. The variance falls by 10.8 %; the two percentages differ because the variance is multiplied by $F$ and the inferred conversion by $1/F$. A true quantum efficiency of 0.80 would be reported as 0.897, and a read noise of 10 electrons as 11.2.

A simulated measurement used 40 frame pairs of $180\times180$ pixels, without a border of five pixels, with a 1 % spread in pixel response, 10 electrons of read noise and rounding to whole DN. It gave $g_{est}=2.243$, which is 0.2 % from the prediction, with a sampling error of about 0.1 %. Adding the covariances out to the two-step neighbours gave 2.014. This removes most of the error and lies 0.8 % above the true value, a little under two sampling errors of about 0.5 %. The correction has a price: each added covariance brings its own statistical noise.

## 10. Real sensors and neglected effects

The parameters are round and roughly typical of hybrid arrays, in which coupling fractions from below one to a few per cent are plausible. The signal of 20 mV is deliberately small. Real capacitances vary with voltage and from pixel to pixel. If $\alpha$ were 10 % larger, relative to its value here, $F$ would fall by about $0.1\times0.107=0.011$.

**Direct coupling to more distant nodes.** The network (1) has capacitors between nearest neighbours only. In a thick depleted silicon layer, field lines also run directly to diagonal and more distant nodes, and these capacitances act at first order. Since $h_0=1-\sum_{\mathbf r\ne0}h_{\mathbf r}$, the general first-order result is $F\approx1-2\sum_{\mathbf r\ne0}h_{\mathbf r}$. If, for example, each diagonal neighbour received a quarter of $\alpha$ directly, the loss would be $10\alpha$ instead of $8\alpha$. The extra $2\alpha=0.027$ is several times the difference $24\alpha^2=0.004$ between (6) and (7). The rule $1-8\alpha$ and the figures of section 9 therefore belong to the nearest-neighbour network. For a real array of this kind they can understate the error considerably, and the whole kernel, or the covariance sum (12) carried to larger separations, is needed.

**Moving pixel boundaries.** Collected charge weakens a node's attraction for later electrons. For a rough estimate, let nodes of pitch $p=18$ µm alternate by $\pm\delta V/2$ along one axis, in a drift field $\mathcal E$. A potential that satisfies Laplace's equation is

$$\phi=\mathcal Ez+\frac{\delta V}{2}\cos\frac{\pi X}{p}\,e^{-\pi z/p}.$$

At the boundary $X=p/2$ the field line has slope $dX/dz\approx-(\pi\delta V/2p\mathcal E)e^{-\pi z/p}$. Integrating over a depth much greater than $p$ gives a shift of magnitude $\delta V/(2\mathcal E)$. With 20 V across 100 µm, $\mathcal E=0.2$ V/µm. One electron, $\delta V=4.005$ µV, moves four boundaries and removes a fraction $A=4\,\delta V/(2\mathcal Ep)=2.2\times10^{-6}$ of the area.

An excess charge then shrinks by the factor $1-A\,dN$ while the mean grows by $dN$. Its variance obeys $d\sigma^2/dN=1-2A\sigma^2$, with the solution $\sigma^2=(1-e^{-2AN})/(2A)\approx N(1-AN)$. The loss is about 1 % here, in the same direction as that of coupling. It grows with $N$, so it bends the photon-transfer curve. At 20,000 electrons, with $A$ held fixed, it would be about 4 %. The geometry makes this an order-of-magnitude estimate.

**Voltage-dependent capacitance.** Let the stored charge be $C_0(V+cV^2/2)$. Then $eN=C_0V(1+cV/2)$ and $dV/dn=e/[C_0(1+cV)]$. Without coupling, mean over variance becomes

$$g\,\frac{(1+cV)^2}{1+cV/2}\approx g\left(1+\tfrac32cV\right).$$

Here $g=C_0v/e$ is the zero-signal conversion. For an assumed $c=5$ % per volt and $V=20$ mV, the result lies 0.15 % above it. The flat-field conversion $N/\langle S\rangle$ is now $g(1+cV/2)$, and relative to that the excess is about $cV$, or 0.10 %.

**Other noise.** Reset noise at 220 K is $\sqrt{kT(C_0+4C_c)}/e=71$ electrons with the neighbouring voltages held fixed ($k$ is here Boltzmann's constant). For the values chosen here this is about as large as the shot noise. It is assumed to be removed by subtracting from each frame its own reset frame. Without that step it would appear in the dark frames as well, and subtracting their variance would remove it on average, but with a larger sampling error. Unsubtracted read noise would add 2 % of the Poisson variance; rounding adds less than 0.01 %. An assumed dark current of 1 nA/cm² at 293 K would add about 2000 electrons in 0.1 s. Scaling it as $T^{3/2}e^{-E_g/2kT}$ with the gap held at $E_g=1.12$ eV leaves about one electron at 220 K; the slight widening of the gap on cooling lowers this further.

**Gain in the silicon.** The average drift field of 2 kV/cm is far below the rough 300 kV/cm at which silicon breaks down, and light of 600 nm has 2.07 eV per photon, too little to create two pairs across the gap. Each absorbed photon is therefore taken to yield one electron, as the Poisson assumption requires. The values behind this example are listed in the numerical output.

## Computed values

```
Node capacitance to ground C0: 40.0 fF
Coupling capacitance Cc: 0.60 fF
Ratio x = Cc/C0: 0.0150
Step of one DN at the node: 8.0 uV
Mean charge N: 5000 electrons
Flat-field node signal per electron: 4.005 uV
Flat-field node signal: 20.03 mV
Central response: 0.94415
Coupling fraction alpha: 0.01337
Eight times alpha: 0.1070
Variance factor F, closed form: 0.89214
F to first order in alpha: 0.89301
F to second order in alpha: 0.89229
F, nearest-neighbour kernel: 0.89658
Network coefficient of alpha^2 in F: -4.006
Network coefficient of alpha^2 in 1/F: 68.063
Loss/alpha, interior pixel: 8.000
Loss/alpha, edge pixel: 6.001
Loss/alpha, corner pixel: 4.001
Poisson variance: 1253.4 DN^2
Coupled shot variance: 1118.2 DN^2
True g: 1.9973 electrons/DN
Photon-transfer g, predicted: 2.2388 electrons/DN
Overestimate of g: 12.09 %
Simulated mean signal: 2503.3 DN
Simulated shot variance: 1116.1 DN^2
Photon-transfer g, simulated: 2.2429 electrons/DN
Simulated g with covariances: 2.0138 electrons/DN
Neighbour covariance/Poisson, network: 0.02528
Neighbour covariance/Poisson, simulated: 0.02482
Variance/mean with diffusion, simulated: 0.9981
True quantum efficiency (chosen): 0.800
Apparent quantum efficiency: 0.897
True read noise (chosen): 10.00 electrons
Apparent read noise: 11.21 electrons
Pixel pitch: 18 um; thickness: 100 um
Bias: 20 V; drift field: 2.0 kV/cm
Boundary area loss per electron: 2.23e-06
Variance loss, moving boundaries: 1.10 %
Capacitance slope (chosen): 5.0 %/V
Bias of g from that slope: 0.150 %
Read variance/Poisson variance: 2.00 %
Rounding variance/Poisson: 0.0066 %
Reset noise at 220 K: 70.8 electrons
Poisson noise: 70.7 electrons
Dark current at 293 K (chosen): 1.0 nA/cm2
Exposure: 0.10 s; gap used: 1.12 eV
Dark charge at 293 K: 2022 electrons
Dark charge at 220 K: 0.84 electrons
Photon energy at 600 nm: 2.066 eV
```
